# Froissart Doublets in Padé Continuation: Noise, Residues and a Threshold: verification in Python

```python
"""
Result under test: a Pade interpolant A/B of noisy samples of a two-pole
function G = P/Q has spurious poles s, each paired with a nearby zero.
To first order in the noise size eps,
    A/B - G = eps * T / (Q^2 S),
where T/S is the rational interpolant of (noise pattern)*Q^2.  The roots s of S
are the spurious poles; their residues are eps*T(s)/(Q(s)^2 S'(s)).
A residue threshold then separates them from the true poles.

Symbols: energies in Hartree (Eh), G and eps in 1/Eh, residues dimensionless.
Samples are at i*omega_n, omega_n = (2n+1)*pi/beta.  The denominator degree is
M = 4, so there are 8 samples and M - 2 = 2 spurious poles.
Polynomial coefficients are stored with the highest power first.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants

mp.mp.dps = 50
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
weights = [mp.mpf("0.6"), mp.mpf("0.4")]
energies = [mp.mpf("-0.5"), mp.mpf("0.8")]
beta = mp.mpf(10)
M = 4
points = [mp.mpc(0, (2 * n + 1) * mp.pi / beta) for n in range(2 * M)]
noise_size = mp.mpf(10) ** -6
threshold = mp.mpf("0.01")


def green(z, pole_weights=weights):
    return sum(a / (z - e) for a, e in zip(pole_weights, energies))


def noise_pattern(generator, count=2 * M):
    """Complex Gaussian numbers with unit mean square."""
    x = generator.normal(size=(count, 2)) / np.sqrt(2)
    return [mp.mpc(float(u), float(v)) for u, v in x]


def interpolant(z_list, values, num_degree, den_degree):
    """Rational interpolant with monic denominator."""
    size = len(z_list)
    assert size == num_degree + den_degree + 1
    matrix, rhs = mp.matrix(size, size), mp.matrix(size, 1)
    for i, (z, f) in enumerate(zip(z_list, values)):
        for k in range(num_degree + 1):
            matrix[i, k] = z ** k
        for k in range(den_degree):
            matrix[i, num_degree + 1 + k] = -f * z ** k
        rhs[i] = f * z ** den_degree
    x = list(mp.lu_solve(matrix, rhs))
    numerator = x[:num_degree + 1][::-1]
    denominator = [mp.mpf(1)] + x[num_degree + 1:][::-1]
    return numerator, denominator


def roots(coefficients):
    return mp.polyroots(coefficients, maxsteps=500, extraprec=100)


def poles_and_residues(numerator, denominator):
    """Pairs (pole, residue), largest residue first."""
    pairs = []
    for s in roots(denominator):
        slope = mp.polyval(denominator, s, derivative=True)[1]
        pairs.append((s, mp.polyval(numerator, s) / slope))
    return sorted(pairs, key=lambda pair: -abs(pair[1]))


def noisy_data(pattern, eps, pole_weights=weights):
    return [green(z, pole_weights) + eps * h for z, h in zip(points, pattern)]


def pade(values):
    return interpolant(points, values, M - 1, M)


def nearest(target, candidates):
    return min(candidates, key=lambda pair: abs(pair[0] - target))


def condition_rank(values):
    """Rank of the homogeneous conditions A - f B = 0 (full pivoting)."""
    rows = [[z ** k for k in range(M)] + [-f * z ** k for k in range(M + 1)]
            for z, f in zip(points, values)]
    rank = 0
    while rank < len(rows):
        size, i, j = max((abs(rows[i][j]), i, j)
                         for i in range(rank, len(rows))
                         for j in range(rank, len(rows[0])))
        if size < mp.mpf(10) ** -30:
            break
        rows[rank], rows[i] = rows[i], rows[rank]
        for row in rows:
            row[rank], row[j] = row[j], row[rank]
        for i in range(rank + 1, len(rows)):
            factor = rows[i][rank] / rows[rank][rank]
            rows[i] = [u - factor * v for u, v in zip(rows[i], rows[rank])]
        rank += 1
    return rank


def continued_fraction(values, z):
    """Thiele interpolation through all samples, evaluated at z."""
    g, coefficients = list(values), [values[0]]
    for p in range(1, len(points)):
        pivot = g[p - 1]
        for i in range(p, len(points)):
            g[i] = (pivot - g[i]) / ((points[i] - points[p - 1]) * g[i])
        coefficients.append(g[p])
    tail = mp.mpf(1)
    for p in range(len(points) - 1, 0, -1):
        tail = 1 + coefficients[p] * (z - points[p - 1]) / tail
    return coefficients[0] / tail


def text(z, digits=6):
    z = complex(z)
    return f"{z.real:+.{digits}f} {z.imag:+.{digits}f}i"


# One noise pattern, with its interpolant and the thresholded partial fractions.
rng = np.random.default_rng(12)
pattern = noise_pattern(rng)
data = noisy_data(pattern, noise_size)
A, B = pade(data)
pairs = poles_and_residues(A, B)
kept = [pair for pair in pairs if abs(pair[1]) > threshold]
dropped = [pair for pair in pairs if abs(pair[1]) <= threshold]
assert len(kept) == 2 and len(dropped) == M - 2
for energy, weight in zip(energies, weights):
    pole, residue = nearest(energy, kept)
    assert abs(pole - energy) < 0.05 and abs(residue - weight) < 0.05


def raw(z):
    return mp.polyval(A, z) / mp.polyval(B, z)


def cleaned(z):
    return sum(r / (z - s) for s, r in kept)


print(f"beta: {float(beta):.1f} 1/Eh; samples: {2 * M}; M: {M}")
print(f"first, last frequency: {float(points[0].imag):.6f},"
      f" {float(points[-1].imag):.6f} Eh")
for a, e in zip(weights, energies):
    print(f"exact pole: {float(e):+.3f} Eh, weight {float(a):.3f}")
print(f"noise size: {float(noise_size):.1e} 1/Eh;"
      f" threshold: {float(threshold):.3f}")

# The continued fraction must be the same function as the linear solution.
probe = mp.mpc("0.3", "0.1")
assert abs(continued_fraction(data, probe) - raw(probe)) < mp.mpf(10) ** -20

# Noise removes the freedom of a common polynomial factor.
rank_clean = condition_rank([green(z) for z in points])
rank_noisy = condition_rank(data)
assert 2 * M + 1 - rank_clean == M - 1
assert 2 * M + 1 - rank_noisy == 1
print(f"solution-space dimension, exact data: {2 * M + 1 - rank_clean}")
print(f"solution-space dimension, noisy data: {2 * M + 1 - rank_noisy}")

for s, r in pairs:
    label = "kept" if abs(r) > threshold else "dropped"
    print(f"{label} pole: {text(s)} Eh, |residue| {float(abs(r)):.6e}")
for energy in energies:
    s, r = nearest(energy, kept)
    print(f"kept energy: {float(mp.re(s)) * HARTREE_EV:+.4f} eV;"
          f" residue {text(r)}")

# Pole-zero distance and the order-one local failure between pole and zero.
zeros = roots(A)
for number, (s, r) in enumerate(dropped, 1):
    zero = min(zeros, key=lambda z: abs(z - s))
    predicted = -r / green(s)
    assert abs((zero - s) / predicted - 1) < 0.05
    middle = (s + zero) / 2
    exact = green(middle)
    assert abs(raw(middle) / exact + 1) < 0.05
    assert abs(cleaned(middle) / exact - 1) < 0.05
    print(f"doublet {number}: pole-zero distance {float(abs(zero - s)):.4e} Eh,"
          f" |r/G| {float(abs(predicted)):.4e} Eh")
    print(f"  midpoint R/G before removal: {text(raw(middle) / exact)}")
    print(f"  midpoint R/G after removal: {text(cleaned(middle) / exact)}")

# First-order theory: interpolate the weighted noise alone.
def Q(z):
    return (z - energies[0]) * (z - energies[1])


T, S = interpolant(points, [h * Q(z) ** 2 for z, h in zip(points, pattern)],
                   M + 1, M - 2)
theory = []
for s in roots(S):
    slope = mp.polyval(S, s, derivative=True)[1]
    theory.append((s, mp.polyval(T, s) / (Q(s) ** 2 * slope)))
for s, ratio in theory:
    print(f"theory: s = {text(s)} Eh, |r|/noise {float(abs(ratio)):.5f} Eh")

deviation = {}
for exponent in (6, 8, 10):
    eps = mp.mpf(10) ** -exponent
    found = poles_and_residues(*pade(noisy_data(pattern, eps)))
    deviation[exponent] = max(
        abs(nearest(s, found)[1] / (eps * ratio) - 1) for s, ratio in theory)
    print(f"noise 1e-{exponent:02d} 1/Eh: residue deviation from theory"
          f" {float(deviation[exponent]):.3e}")
    if exponent == 10:
        for j, (a, e) in enumerate(zip(weights, energies)):
            q_slope = e - energies[1 - j]
            shift = (eps * mp.polyval(T, e)
                     / (a * q_slope ** 2 * mp.polyval(S, e)))
            actual = nearest(e, found)[0] - e
            assert abs(actual / shift - 1) < 1e-3
            print(f"shift/noise of pole {float(e):+.1f} Eh:"
                  f" {float(abs(actual / eps)):.4f} Eh^2")
assert deviation[10] < 1e-3
# The neglected terms are one order higher, so the deviation is linear in eps.
assert abs(deviation[8] / deviation[10] / 100 - 1) < 0.1

# What removal does not repair: errors carried by the two true poles.
line = [mp.mpc(w, 0.1) for w in np.linspace(-1.5, 1.5, 61).tolist()]
error_raw = max(abs(raw(z) - green(z)) for z in line)
error_cleaned = max(abs(cleaned(z) - green(z)) for z in line)
assert error_cleaned > noise_size
print("line: real part -1.5 to 1.5 Eh, imaginary part 0.1 Eh")
print(f"largest |G| on line: {float(max(abs(green(z)) for z in line)):.4f} 1/Eh")
print(f"largest error before removal: {float(error_raw):.4e} 1/Eh")
print(f"largest error after removal: {float(error_cleaned):.4e} 1/Eh")

# Control: the correct degree leaves no room for a doublet.
small = poles_and_residues(*interpolant(points[:4], data[:4], 1, 2))
assert min(abs(r) for _, r in small) > 0.3
print(f"control M=2, smallest |residue|: {float(abs(small[-1][1])):.6f}")

# Rounding the exact data to double precision acts as noise too.
rounded = [mp.mpc(complex(green(z))) for z in points]
rounding_pairs = poles_and_residues(*pade(rounded))
largest_rounding = abs(rounding_pairs[2][1])
assert mp.mpf(10) ** -20 < largest_rounding < mp.mpf(10) ** -10
print(f"rounded data, largest doublet |residue|: {float(largest_rounding):.2e}")

# A second noise draw moves the doublets far more than the true poles.
second = poles_and_residues(*pade(noisy_data(noise_pattern(rng), noise_size)))
true_move = max(abs(nearest(s, second)[0] - s) for s, _ in kept)
doublet_move = min(abs(nearest(s, second)[0] - s) for s, _ in dropped)
assert doublet_move > 10 * true_move
print(f"second draw: largest true-pole move {float(true_move):.3e} Eh")
print(f"second draw: smallest doublet move {float(doublet_move):.3e} Eh")

# Ensemble: the same noise patterns at several noise sizes.
draws = 80
patterns = [noise_pattern(rng) for _ in range(draws)]
success, median_ratio = {}, {}
print(f"ensemble draws: {draws}; success = two kept poles within 0.05 Eh")
for exponent in (2, 4, 6, 8):
    eps = mp.mpf(10) ** -exponent
    good, ratios, upper = 0, [], 0
    for h in patterns:
        found = poles_and_residues(*pade(noisy_data(h, eps)))
        strong = [pair for pair in found if abs(pair[1]) > threshold]
        good += len(strong) == 2 and all(
            abs(nearest(e, strong)[0] - e) < 0.05 for e in energies)
        ratios += [float(abs(r) / eps) for _, r in found[2:]]
        upper += sum(mp.im(s) > 0 for s, _ in found[2:])
    success[exponent] = good / draws
    median_ratio[exponent] = float(np.median(ratios))
    print(f"noise 1e-{exponent:02d} 1/Eh: success {success[exponent]:.3f},"
          f" median |r|/noise {median_ratio[exponent]:.4f} Eh")
    if exponent == 6:
        assert upper > 0
        print(f"  90th percentile |r|/noise: {np.percentile(ratios, 90):.3f} Eh")
        print(f"  doublets in upper half-plane: {upper / len(ratios):.3f}")
assert success[8] >= 0.95 and success[2] < success[8]
assert abs(median_ratio[6] / median_ratio[8] - 1) < 0.1
assert 0.01 < median_ratio[8] < 100

# A true pole whose weight is below the noise is not recognisable.
weak = mp.mpf(10) ** -7
located = 0
for h in patterns:
    found = poles_and_residues(
        *pade(noisy_data(h, noise_size, [1 - weak, weak])))
    located += abs(nearest(energies[1], found)[0] - energies[1]) < 0.1
assert located / draws < 0.3
print(f"weak pole weight: {float(weak):.1e}; noise: {float(noise_size):.1e} 1/Eh")
print(f"fraction with a pole within 0.1 Eh of it: {located / draws:.3f}")

print("finished without a failed check")
```

It prints:

```
beta: 10.0 1/Eh; samples: 8; M: 4
first, last frequency: 0.314159, 4.712389 Eh
exact pole: -0.500 Eh, weight 0.600
exact pole: +0.800 Eh, weight 0.400
noise size: 1.0e-06 1/Eh; threshold: 0.010
solution-space dimension, exact data: 3
solution-space dimension, noisy data: 1
kept pole: -0.500009 -0.000011i Eh, |residue| 6.000152e-01
kept pole: +0.800001 +0.000040i Eh, |residue| 3.999784e-01
dropped pole: -0.287798 +2.292018i Eh, |residue| 4.870924e-07
dropped pole: -0.282137 +4.125005i Eh, |residue| 4.219140e-07
kept energy: -13.6059 eV; residue +0.600015 -0.000009i
kept energy: +21.7691 eV; residue +0.399978 +0.000004i
doublet 1: pole-zero distance 1.2047e-06 Eh, |r/G| 1.2047e-06 Eh
  midpoint R/G before removal: -1.000000 -0.000002i
  midpoint R/G after removal: +1.000000 +0.000001i
doublet 2: pole-zero distance 1.7853e-06 Eh, |r/G| 1.7853e-06 Eh
  midpoint R/G before removal: -0.999996 +0.000001i
  midpoint R/G after removal: +0.999998 -0.000000i
theory: s = -0.287798 +2.292020i Eh, |r|/noise 0.48709 Eh
theory: s = -0.282136 +4.125005i Eh, |r|/noise 0.42191 Eh
noise 1e-06 1/Eh: residue deviation from theory 6.548e-06
noise 1e-08 1/Eh: residue deviation from theory 6.548e-08
noise 1e-10 1/Eh: residue deviation from theory 6.548e-10
shift/noise of pole -0.5 Eh: 14.7138 Eh^2
shift/noise of pole +0.8 Eh: 39.6829 Eh^2
line: real part -1.5 to 1.5 Eh, imaginary part 0.1 Eh
largest |G| on line: 6.0313 1/Eh
largest error before removal: 1.3828e-03 1/Eh
largest error after removal: 1.3825e-03 1/Eh
control M=2, smallest |residue|: 0.399962
rounded data, largest doublet |residue|: 8.24e-18
second draw: largest true-pole move 6.765e-05 Eh
second draw: smallest doublet move 4.037e-01 Eh
ensemble draws: 80; success = two kept poles within 0.05 Eh
noise 1e-02 1/Eh: success 0.013, median |r|/noise 0.4454 Eh
noise 1e-04 1/Eh: success 0.975, median |r|/noise 0.4390 Eh
noise 1e-06 1/Eh: success 1.000, median |r|/noise 0.4391 Eh
  90th percentile |r|/noise: 2.575 Eh
  doublets in upper half-plane: 1.000
noise 1e-08 1/Eh: success 1.000, median |r|/noise 0.4391 Eh
weak pole weight: 1.0e-07; noise: 1.0e-06 1/Eh
fraction with a pole within 0.1 Eh of it: 0.000
finished without a failed check
```
